# Choosing tier and Padé poles in fermionic hierarchical equations of motion

To solve quantum transport by hierarchical equations of motion with a pole expansion of the leads, one must choose two integers: the tier $L$ at which the hierarchy is cut, and the number $N$ of poles that represent the Fermi function. For an Anderson dot the analysis below gives these results.

- Without interaction ($U=0$), currents and occupations need $L=2$, at any coupling strength. Averages of $p$-body operators need $L=2p$.
- With interaction, the steady current at tier $L$ has an error of order $\Gamma^{L+1}$ at weak coupling.
- With Padé poles, $N$ grows as $(W/k_BT)^{1/2}$ at fixed Fermi-function error; with Matsubara poles it grows as $W/k_BT$. The number of stored matrices is $\sum_{n\le L}\binom{M}{n}$, with $M=8(N+1)$ for two leads and two spins.

## Model and lead correlations

Set $\hbar=1$. The dot has $H_S=\varepsilon(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow$. The coupling is $H'=\sum_{\alpha s}(a_s^\dagger F_{\alpha s}+F_{\alpha s}^\dagger a_s)$ with $F_{\alpha s}=\sum_k t_{\alpha k}c_{\alpha ks}$. The leads are free and initially uncorrelated with the dot. Their hybridization, a full width, is
$$\Gamma_\alpha(\omega)=2\pi\sum_k|t_{\alpha k}|^2\delta(\omega-\omega_k)=\frac{\Gamma_\alpha W^2}{(\omega-\mu_\alpha)^2+W^2},$$
so each band moves with its chemical potential. Write $F^+=F^\dagger$, $F^-=F$, $\bar\sigma=-\sigma$, $f^+=f$ and $f^-=1-f$. The leads enter through
$$C^\sigma(t)=\langle F^\sigma(t)F^{\bar\sigma}(0)\rangle=\int\frac{d\omega}{2\pi}e^{i\sigma\omega t}\,\Gamma(\omega)f^\sigma(\omega).$$
The hierarchy needs this as a sum of exponentials, hence $f$ as a sum of poles.

## The Padé poles

Let $x=(\omega-\mu)/k_BT$ and $z=x/2$, so that $f=\frac12(1-\tanh z)$. The functions $y_n=I_{n+1/2}(z)$ obey $y_{n-1}-y_{n+1}=(2n+1)y_n/z$, and $\tanh z=y_0/y_{-1}$. Repeated use of the recurrence gives
$$\tanh z=\cfrac{z}{1+\cfrac{z^2}{3+\cfrac{z^2}{5+\cdots}}}.$$
Keep the $2N$ denominators $1,3,\dots,4N-1$. Eliminating rows from the bottom shows that the cut fraction is $z[(D-izS)^{-1}]_{11}$, where $D=\mathrm{diag}(1,3,\dots,4N-1)$ and $S$ has ones beside the diagonal. Let $B=D^{-1/2}SD^{-1/2}$ have eigenvalues $\pm b_j$ and first eigenvector components $v_j$. Each pair contributes $2v_j^2z/(1+z^2b_j^2)$, so
$$f_N(x)=\frac12-\sum_{j=1}^N\frac{2\kappa_jx}{x^2+\zeta_j^2},\qquad \zeta_j=\frac2{b_j},\quad\kappa_j=\frac{v_j^2\zeta_j^2}{4}.$$

The error has a closed form. Cutting the fraction means using the solution of the recurrence with $y_{2N}=0$. Since $(-1)^nK_{n+1/2}$ obeys the same recurrence, that solution is
$$y_n=I_{n+1/2}-\frac{q}{\pi}(-1)^nK_{n+1/2},\qquad q=\pi\frac{I_\nu(z)}{K_\nu(z)},\quad \nu=2N+\tfrac12.$$
Insert $I_{1/2}$, $I_{-1/2}$ and $K_{\pm1/2}$, which are $\sqrt{2/\pi z}$ times $\sinh z$, $\cosh z$ and $\frac{\pi}{2}e^{-z}$. Then $y_0\propto\sinh z-\frac q2e^{-z}$ and $y_{-1}\propto\cosh z+\frac q2e^{-z}$, so for $x\ge0$
$$f_N=\frac{y_{-1}-y_0}{2y_{-1}}=\frac{R}{1+R},\qquad R=e^{-x}(1+q).$$
Because $q\ge0$, and $f_N(-x)=1-f_N(x)$, we have $0<f_N<1$. The approximation is therefore a possible occupation of a free-fermion lead.

For large $x$, note that $\sqrt z\,I_\nu$ and $\sqrt z\,K_\nu$ solve $y''=Qy$ with $Q=1+2N(2N+1)/z^2$. Their Wronskian is 1 and their product is about $1/(2\sqrt Q)$ when $Q$ varies slowly, so $d\ln(I_\nu/K_\nu)/dz\approx2\sqrt Q$. As $R\to1$ at infinity,
$$\ln R\approx-\int_z^\infty2(\sqrt Q-1)\,dz'\approx-\frac{2N(2N+1)}{z}=-\frac{4N(2N+1)}{x}.$$
Demand an error $\delta$ at the band scale $X=W/k_BT$, and neglect $f(X)\approx e^{-X}$ beside $\delta$. (In the 4.2 K example below it is about $\delta/4$, and the rounded $N$ still meets the criterion.) Then $R=\delta/(1-\delta)$ and
$$4N^2+2N=\frac X2\ln\frac{1-\delta}{\delta},\qquad N\approx\sqrt{\frac{X\ln(1/\delta)}8}.$$

The last step above replaces $\sqrt Q-1$ by its upper bound $(Q-1)/2$, so the rule tends to underestimate $N$. Rounded up, it misses $\delta=10^{-3}$ for about one in ten values of $X$ between 5 and 400, by up to a factor of about 2 in the error.

Matsubara poles have $\kappa_j=1$ and $\zeta_j=(2j-1)\pi$. Their omitted tail is approximately
$$\frac1{2\pi}\int_{2\pi N}^\infty\frac{2X\,dy}{X^2+y^2}=\frac1\pi\arctan\frac{X}{2\pi N},$$
which gives $N\approx X/[2\pi\tan(\pi\delta)]$, linear in $1/T$.

Now close the contour of $C^\sigma$ in the upper half plane. For $\sigma=-$, first replace $\omega-\mu$ by its negative and use $1-f_N(-x)=f_N(x)$; the amplitudes are then the same for both signs:
$$\eta_0=\frac{\Gamma W}{2}f_N\!\left(\frac{iW}{k_BT}\right),\qquad \eta_j=-i\kappa_jk_BT\frac{\Gamma W^2}{W^2-(\zeta_jk_BT)^2},$$
with decay constants $\gamma_0=W-i\sigma\mu$ and $\gamma_j=\zeta_jk_BT-i\sigma\mu$. Use $f_N$, not $f$, in $\eta_0$; otherwise the sum belongs to an occupation $f_N+c\,(\omega-\mu)$ with a real constant $c$, which leaves the range from 0 to 1 far from $\mu$. If $W=\zeta_jk_BT$ two poles merge and their amplitudes diverge, so $W$ should be shifted slightly. Changing $N$ is no cure for the lowest pole, which stays close to $\zeta=\pi$ once $N\ge2$.

## The hierarchy

Let $\Pi X=PXP$, with $P$ the fermion parity. For an odd operator $O$ define $O_>X=OX$ and $O_<X=\Pi(XO)$. Left and right actions then anticommute, and $a_<F_<X=XaF$. Since $H'=\sum\bar\sigma a^{\bar\sigma}F^\sigma$,
$$-i[H',X]=-i\sum\bar\sigma\left(a_>^{\bar\sigma}F_>^\sigma-a_<^{\bar\sigma}F_<^\sigma\right)X.$$

Expand the evolution in $H'$ and trace out the leads. Wick's theorem pairs the $F$'s. The side on which the later one acts is irrelevant, because $\mathrm{Tr}(F_<X)=\mathrm{Tr}(F_>X)$. An earlier $F_>^{\bar\sigma}$ gives $C^\sigma(t)$; an earlier $F_<^{\bar\sigma}$ gives $-C^{\bar\sigma}(t)^*$, the minus sign coming from $\Pi$.

The same pairings follow from auxiliary fermions $d_j$, one for each $j=(\sigma_j,\alpha,s,\text{pole})$, that start and end in their vacuum and decay by $-\gamma_jd_j^\dagger d_j$. Replace $F^\sigma$ by $\sum_{\sigma_j=\sigma}d_j+\sum_{\sigma_j=\bar\sigma}\eta_{j}^{\gtrless}d_j^\dagger$, with $\eta_j^>=\eta_j$ and $\eta_j^<=-\eta_j^*$. A later $d_j$ and an earlier $d_j^\dagger$ give $\eta_j^{\gtrless}e^{-\gamma_jt}$, as required. The two expansions agree term by term, so the generator is
$$-i[H_S,\cdot]-\sum_j\gamma_jd_j^\dagger d_j-i\sum_j\bar\sigma_j(a_>^{\bar\sigma_j}-a_<^{\bar\sigma_j})d_j-i\sum_j\sigma_j(\eta_ja_>^{\sigma_j}+\eta_j^*a_<^{\sigma_j})d_j^\dagger.$$

Let $\rho_J$ be the dot matrix that multiplies the occupied set $J$ of $n$ auxiliary modes. It describes $n$ tunnelling events whose partners are still to come. It has parity $(-1)^n$. With $s_j=(-1)^{\text{members of }J\text{ before }j}$ and $\gamma_J=\sum_{j\in J}\gamma_j$,
$$\begin{aligned}\dot\rho_J={}&-i[H_S,\rho_J]-\gamma_J\rho_J\\&+i(-1)^n\sum_{j\notin J}\bar\sigma_js_j\left[a^{\bar\sigma_j}\rho_{J+j}-(-1)^n\rho_{J+j}a^{\bar\sigma_j}\right]\\&+i(-1)^n\sum_{j\in J}\sigma_js_j\left[\eta_ja^{\sigma_j}\rho_{J-j}+(-1)^n\eta_j^*\rho_{J-j}a^{\sigma_j}\right].\end{aligned}$$
If the amplitudes differ for the two signs, $\eta_j^*$ becomes the conjugate amplitude of the opposite sign. Since $(d_j^\dagger)^2=0$, no index repeats and the hierarchy ends at $n=M$.

Multiplying the $n=0$ equation by the dot number and using $[n_s,a_s^{\bar\sigma}]=\bar\sigma a_s^{\bar\sigma}$ gives the particle current from lead $\alpha$ into the dot, $J_\alpha=i\sum_{j\in\alpha}\mathrm{Tr}(a^{\bar\sigma_j}\rho_j)$.

## Why tier 2 suffices without interaction

Take a product $O$ of $k$ dot operators and consider $\mathrm{Tr}(O\rho_J)$ at tier $n$. Parity requires $k+n$ even.

- The coupling to tier $n+1$ contains $Oa-(-1)^kaO$. Moving $a$ through $O$ leaves only anticommutators, which are numbers, so $k$ falls by one.
- The coupling to tier $n-1$ adds one operator.
- For quadratic $H_S$, the commutator does not raise $k$.

Moments with $k+n\le2p$ thus form a closed set that reaches tier $2p$. At $k=0$ the upward coupling is $a-a=0$, so tier $2p+1$ drops out. This holds in transients too. It does not make the whole dot density matrix correct at tier 2.

For $p=1$ define $A_j=\mathrm{Tr}(a^{\bar\sigma_j}\rho_j)$ and the antisymmetric $B_{jk}=\mathrm{Tr}\rho_{jk}$ for $j$ before $k$. Let $N^+=n_s$ and $N^-=1-n_s$. For one spin, with $k$ restricted to $\sigma_k=\bar\sigma_j$,
$$\begin{aligned}\dot n_s&=i\sum_jA_j,\\ \dot A_j&=-(\gamma_j+i\sigma_j\varepsilon)A_j-i\sigma_j[\eta_j(1-N^{\sigma_j})-\eta_j^*N^{\sigma_j}]+i\sigma_j\sum_kB_{jk},\\ \dot B_{jk}&=-(\gamma_j+\gamma_k)B_{jk}+2i\sigma_j(A_k\,\mathrm{Re}\,\eta_j+A_j\,\mathrm{Re}\,\eta_k).\end{aligned}$$

The wide-band limit shows what tier 2 does. Let $W$ exceed every other energy at fixed $N$. The $\eta_j$ of the Padé poles are imaginary, while $\mathrm{Re}\,\eta_0=\Gamma_\alpha W/4$. In the steady state, a Padé index $j$ paired with the band pole of lead $\beta$ has $B=i\sigma_j\Gamma_\beta A_j/2$. Summed over leads, its feedback is $-(\Gamma/2)A_j$, with $\Gamma=\Gamma_L+\Gamma_R$: tier 2 supplies the level broadening. Hence
$$A_j=\frac{-i\sigma_j\eta_j}{\gamma_j+i\sigma_j\varepsilon+\Gamma/2}.$$
The band pole has $A_0=-i\sigma(\Gamma_\alpha/4)(1-2N^\sigma)$, and its two signs contribute $\Gamma_\alpha(\frac12-n_s)$ to the current. Adding the two signs of each Padé pole gives, per spin,
$$J_\alpha=\Gamma_\alpha(\tilde f_\alpha-n_s),\qquad \tilde f_\alpha=\frac12-\sum_j\frac{2\kappa_jk_BT(\varepsilon-\mu_\alpha)}{(\varepsilon-\mu_\alpha)^2+(\zeta_jk_BT+\Gamma/2)^2}.$$
This $\tilde f_\alpha$ is $f_N$ averaged over a Lorentzian of half width $\Gamma/2$, since that average adds $\Gamma/2$ to each pole's distance from the real axis. Setting $J_L+J_R=0$ gives
$$J_L=\frac{\Gamma_L\Gamma_R}{\Gamma}(\tilde f_L-\tilde f_R)=\int\frac{d\omega}{2\pi}\frac{\Gamma_L\Gamma_R\,[f_{N,L}(\omega)-f_{N,R}(\omega)]}{(\omega-\varepsilon)^2+\Gamma^2/4},$$
the Landauer formula. Tier 1 has the same form without $\Gamma/2$ in $\tilde f_\alpha$: a rate equation with a sharp level.

At finite $W$ the numbers agree as well. For $U=0$, $\varepsilon=-0.3$ meV, $\Gamma_L=\Gamma_R=0.5$ meV, $W=3$ meV, 0.5 mV bias, 4.2 K and $N=3$, solving the linear equations gives 34.23 nA at tier 1 and 22.090 nA at tier 2. Quadrature of the Landauer integral with the Lorentzian-band self-energy gives 22.090 nA with $f_N$ and 22.092 nA with $f$.

A small system shows the limits of the closure. Couple the dot ($\varepsilon=-0.5$ meV) to two bath levels at 0.5 and −0.4 meV, with hoppings 0.6 and 0.5 meV and fillings 0.8 and 0.3. Each level gives an undamped exponential, so $M=8$. Start with one spin-up electron and evolve to $t=3\ \mathrm{meV}^{-1}$.

- For $U=0$, tier 2 and exact diagonalization both give $n_\uparrow=0.6327$. Double occupancy is 0.1778 at tier 2, against 0.1662 at tier 4 and from diagonalization.
- For $U=1.5$ meV, diagonalization and the full eight tiers give $n_\uparrow=0.7368$; tier 2 gives 0.8354.

## What the tier means with interaction

With $U\ne0$, $[O,H_S]$ contains products with more operators and the closure fails. A cut at tier $L$ omits processes with $L+1$ or more simultaneous unfinished lines. Each line carries a factor $\Gamma$, so the kernel governing the dot populations is wrong from order $\Gamma^{L+1}$. The kernel starts at order $\Gamma$, so the steady populations are wrong from order $\Gamma^L$, and the current, which carries one more $\Gamma$, from order $\Gamma^{L+1}$. The argument assumes fixed temperature and bias and small $\Gamma$; it says nothing about $k_BT\ll\Gamma$.

For $\varepsilon=-0.6$, $U=2$ and $W=3$ meV, 4.2 K, 0.5 mV and $N=1$, halving $\Gamma_L=\Gamma_R$ from 0.02 to 0.01 meV gives error exponents 1.97, 2.85 and 3.96 for tiers 1, 2 and 3, relative to tier 4. The expected values are 2, 3 and 4.

## A Coulomb valley

Take $U=2$, $\varepsilon=-1$, $\Gamma_L=\Gamma_R=0.1$ and $W=3$ meV, with 0.5 mV bias. At 4.2 K, $k_BT=0.3619$ meV and $X=3/0.3619=8.29$. For $\delta=10^{-3}$ the rule reads $4N^2+2N=8.29\times6.907/2=28.6$, so $N=2.44$, rounded up to 3. Then $M=8\times4=32$, and tier 4 has $1+32+496+4960+35960=41\,449$ matrices. The steady currents at $N=3$ are:

| Tier | 4.2 K (nA) | 2.1 K (nA) |
|---|---:|---:|
| 1 | 1.767 | 0.317 |
| 2 | 2.328 | 1.524 |
| 3 | 2.358 | 1.665 |
| 4 | 2.354 | 1.644 |

Tier 1 is sequential tunnelling: integrating out its matrices gives golden-rule rates $\Gamma_\alpha(E)f_N$ for adding an electron at energy $E$ and $\Gamma_\alpha(E)(1-f_N)$ for removing one. In the valley these need thermal activation. Tier 2 adds processes of order $\Gamma^2$, including cotunnelling through a virtual charge state. Relative to tier 4, tier 1 is 25% low at 4.2 K and 81% low at 2.1 K. Tier 2 is 1.1% and 7.3% low, and tier 3 is 0.2% and 1.3% high. In this example cooling therefore demands more tiers as well as more poles.

Each of the two settings needs its own convergence check. At 4.2 K and $N=2$, tiers 4 and 5 both give 2.349 nA, while going from $N=2$ to $N=3$ at tier 4 shifts the current by 0.2%. At 2.1 K and tier 3, going from $N=3$ to $N=4$ also shifts it by 0.2%, from 1.665 to 1.668 nA, so the last digit of the 2.1 K column is not converged in $N$; $N=5$ changes it by only $10^{-4}$ nA more, and tier 5 at $N=3$ again gives 1.644 nA. At 2.1 K and $N=4$ the third pole, $\zeta_3=16.61$, lies next to $W/k_BT=16.58$, so two amplitudes are large and nearly cancel; the linear equations must then be solved to a tight tolerance.

## Cost

For $M\gg L$ the number of matrices is about $M^L/L!$. At fixed $L$ and $\delta$ it tends to grow as $T^{-L/2}$ with Padé poles and as $T^{-L}$ with Matsubara poles. Each matrix at tier $n$ has $n$ links downward, and each link is used in both directions, so one application of the generator costs about $2M^L/(L-1)!$ link operations. The number of solver iterations is a separate matter. Conservation of charge and spin leaves few nonzero elements: at $N=3$ and tier 4, 43,716 unknowns instead of $16\times41\,449$.

The smallest $N$ that keeps the Fermi-function error below $10^{-3}$ up to $W=3$ meV, found by direct search, is:

| $T$ (K) | Padé $N$ | Matsubara $N$ | Padé matrices, tier 4 |
|---:|---:|---:|---:|
| 4.2 | 3 | 420 | $4.1\times10^4$ |
| 2.1 | 4 | 840 | $1.0\times10^5$ |
| 0.5 | 8 | 3528 | $1.1\times10^6$ |
| 0.1 | 18 | 17637 | $2.2\times10^7$ |

From 4.2 to 0.1 K the tier-4 count grows about 530-fold, less than the asymptotic $42^2\approx1760$, because $M$ contains $N+1$ and $N$ is still small. The criterion concerns $f$, not the current, which may tolerate fewer poles.

## Setting the two numbers

1. If $\varepsilon$ and $\varepsilon+U$ lie well within $W$ of both chemical potentials, start with $N$ from the square-root rule; a level farther out needs more poles. Then raise $N$ by about a quarter, and at least by one, and compare the current. At low temperature a single extra pole is not enough for this comparison: it reduces the error at the band scale only by a factor of about $e^{-16N/X}$, which approaches 1 on cooling, so a small shift does not prove convergence.
2. For $U=0$ and one-body quantities, use $L=2$.
3. For $U\ne0$, raise $L$ until the current settles, and repeat this at the lowest temperature of interest. In a blockade valley do not stop at $L=1$.

## Comparison with a real dot

The valley parameters are rough values for a lateral GaAs dot; such dots are often run well below 1 K, so both temperatures are high. Two assumptions to examine are the single orbital and the Lorentzian form of $\Gamma_\alpha(\omega)$, which is chosen for convenience and not derived from a barrier. With a rough spacing of 1.5 meV, equal coupling, the same repulsion $U$ and no exchange energy, a second orbital adds a cotunnelling amplitude $1/(1+1.5)=0.4$ times that of the first for the path through the doubly charged state. The two interfere only when the lead electron and the dot electron have opposite spins and both keep them; that part of the rate is then multiplied by $1.4^2=1.96$ or $0.6^2=0.36$, depending on the relative sign of the couplings. For equal spins the second orbital interferes with the path through the empty dot, with the opposite effect, and spin-flip processes are unchanged. For lead electrons at the valley centre, the lowest-order rate summed over spins is therefore $(1\pm0.4)^2+2^2+(1\mp0.4)^2=6.32$ instead of 6, in units of the rate of one path. The barriers are far from opaque: an electron in a dot with level spacing $\Delta=1.5$ meV strikes a barrier about $\Delta/2\pi\hbar$ times per second, and each time the probability of still being inside falls by the factor $1-\mathcal T$, with $\mathcal T$ the transmission. So $\Gamma_\alpha=0.1$ meV needs $-\ln(1-\mathcal T)\approx2\pi\times0.1/1.5=0.42$, or $\mathcal T\approx0.34$. This estimate assumes evenly spaced levels: for the lowest level of a one-dimensional hard-wall box with a thin barrier, $\mathcal T=0.34$ gives $\Gamma_\alpha/\Delta=0.043$ instead of 0.067, so a larger transmission would be needed. The deep-tunnelling law $e^{-2\kappa d}$ does not apply there, and how much $\Gamma_\alpha$ varies across the bias window depends on the barrier's shape, which the model leaves out. Changing $W$ from 3 to 10 meV moves the 4.2 K current from 2.33 to 2.57 nA (tier 2, $N=6$). The converged digits thus describe the model, not a particular device.

Numerical values quoted here were computed with a short program.
